# The Strang split-operator step and its effective Hamiltonian

## Conventions and premises

We use Hartree atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, and write $[A,B]=AB-BA$. Kohn–Sham orbitals $\varphi_j$ with fixed occupations $f_j$ obey

$$i\,\partial_t\varphi_j=\big(T+V[n](\mathbf r,t)\big)\varphi_j,\qquad T=-\tfrac12\nabla^2,\qquad n=\sum_j f_j|\varphi_j|^2 ,$$

where $V$ is the sum of the external, Hartree and exchange-correlation potentials. Three premises hold throughout.

1. $V$ is real and local: it acts by multiplication.
2. $V$ depends smoothly on the time and on the density at that same time (adiabatic approximation).
3. Error orders refer to $\Delta t\to0$ on a fixed finite grid, where $T$ is a Hermitian matrix and $V$ is diagonal. For differential operators the expansions are read as formal series, acting on smooth functions that decay together with their derivatives.

A step has order $q$ if its error after one step is $O(\Delta t^{q+1})$. By the convergence theorem for one-step methods, its error at a fixed final time is then $O(\Delta t^q)$.

In Problems 1 to 3, $V$ is independent of $n$ and $t$, and $H=T+V$.

## Problem 1. The logarithm of a symmetric product

For square matrices $X$ and $Y$, let $S(\tau)=e^{\tau X/2}e^{\tau Y}e^{\tau X/2}$. Show that $\log S$ is odd in $\tau$, and find it through third order.

**Solution.** In $S(\tau)S(-\tau)$ the factors cancel in pairs from the middle outward, so $S(-\tau)=S(\tau)^{-1}$. For small $\tau$ the logarithm is defined by its power series, and $\log S(-\tau)=-\log S(\tau)$. The first-order term of $S$ is $\tau(X+Y)$, hence

$$\log S=\tau(X+Y)+\tau^3Z+O(\tau^5).$$

Exponentiating this gives $(X+Y)^3/6+Z$ as the coefficient of $\tau^3$. Multiplying the three exponential series gives the same coefficient as

$$\frac{X^3+Y^3}{6}+\frac{X^2Y+YX^2}{8}+\frac{XYX}{4}+\frac{XY^2+Y^2X}{4}.$$

Subtract $(X+Y)^3/6$, keeping the order of the factors:

$$Z=-\frac{X^2Y-2XYX+YX^2}{24}+\frac{Y^2X-2YXY+XY^2}{12}.$$

The numerators are double commutators, so

$$Z=\frac1{12}[Y,[Y,X]]-\frac1{24}[X,[X,Y]].\tag{1}$$

## Problem 2. The effective Hamiltonian

The Strang step is

$$U(\Delta t)=e^{-iV\Delta t/2}\,e^{-iT\Delta t}\,e^{-iV\Delta t/2}.$$

Write it as $e^{-i\Delta t H_{\rm eff}}$ and find $H_{\rm eff}$ through order $\Delta t^2$. Evaluate the commutators, and bound the change of $\langle H\rangle$ over many steps.

**Solution.** Put $X=V$, $Y=T$ and $\tau=-i\Delta t$ in Problem 1. Since $\tau^3=-i\Delta t\,(-\Delta t^2)$, equation (1) gives

$$H_{\rm eff}=H+\Delta t^2W+O(\Delta t^4),\qquad W=-\frac1{12}[T,[T,V]]+\frac1{24}[V,[V,T]].\tag{2}$$

For any smooth function $g$ the product rule gives

$$[T,g]=-\tfrac12(\nabla^2g)-\nabla g\cdot\nabla.\tag{3}$$

Thus $[V,T]=\tfrac12(\nabla^2V)+\nabla V\cdot\nabla$. The first term commutes with $V$, and the second gives $[V,[V,T]]=-|\nabla V|^2$. Therefore

$$\boxed{H_{\rm eff}=H-\frac{\Delta t^2}{12}[T,[T,V]]-\frac{\Delta t^2}{24}|\nabla V|^2+O(\Delta t^4).}\tag{4}$$

In one dimension, with $\hat p=-i\partial_x$, apply (3) a second time and use the fact that $T$ commutes with $\partial_x$:

$$[T,[T,V]]=\tfrac14V''''+V'''\partial_x+V''\partial_x^2=\tfrac14V''''-\hat p\,V''\hat p .$$

This turns the correction into

$$W=\frac1{12}\,\hat p\,V''\hat p-\frac1{48}V''''-\frac1{24}(V')^2.\tag{5}$$

Each factor of $U$ is unitary, so norms and overlaps are conserved and $H_{\rm eff}$ is Hermitian. Because $U$ commutes with $H_{\rm eff}$, the expectation value $\langle H_{\rm eff}\rangle$ is the same after every step. For a normalised state on the grid, $\langle H\rangle$ differs from it by at most the operator norm $\|H_{\rm eff}-H\|$. Hence $\langle H\rangle$ stays within $2\|H_{\rm eff}-H\|=O(\Delta t^2)$ of its initial value, however many steps you take.

## Problem 3. The shift of a bound level

Let $\psi$ be a normalised, nondegenerate eigenstate of $H$ with energy $E$. Find the corresponding eigenvalue $\tilde E$ of $H_{\rm eff}$ through order $\Delta t^2$.

**Solution.** First-order perturbation theory gives $\tilde E-E=\Delta t^2\langle W\rangle+O(\Delta t^4)$, with the average taken in $\psi$. Substituting $T=H-V$ in the outer commutator yields

$$[T,[T,V]]=[H,[T,V]]+[V,[V,T]].$$

In an eigenstate $\langle[H,A]\rangle=(E-E)\langle A\rangle=0$, so the two double commutators have the same average, $-\langle|\nabla V|^2\rangle$. The two corrections in (4) then contribute $+\tfrac1{12}$ and $-\tfrac1{24}$ times $\Delta t^2\langle|\nabla V|^2\rangle$, and

$$\tilde E-E=\kappa\,\Delta t^2+O(\Delta t^4),\qquad \kappa=\frac1{24}\big\langle|\nabla V|^2\big\rangle.\tag{6}$$

For a nonvanishing mean square force, the leading shift is upward. After a time $t_f$, an eigenstate of the step has gathered the extra phase factor $e^{-i(\tilde E-E)t_f}$.

## Problem 4. The self-consistent step

Now let $V$ depend on $n$ and $t$, and define the step by

$$\begin{aligned}
\varphi_j^{(1)}&=e^{-iV[n(t)](\mathbf r,t)\,\Delta t/2}\,\varphi_j(t),\\
\varphi_j^{(2)}&=e^{-iT\Delta t}\,\varphi_j^{(1)},\\
\varphi_j(t+\Delta t)&=e^{-iV[n(t+\Delta t)](\mathbf r,\,t+\Delta t)\,\Delta t/2}\,\varphi_j^{(2)}.
\end{aligned}\tag{7}$$

The last line contains the density of its own result. Show that (a) it needs no iteration, (b) the step is reversible, and (c) the step has order two.

**Solution.** (a) By premise 1 the exponential in the last line is a number of modulus one at each point, whatever density you insert. It leaves every $|\varphi_j|^2$ unchanged, so

$$n(t+\Delta t)=\sum_j f_j\,\big|\varphi_j^{(2)}\big|^2.\tag{8}$$

The final density is therefore known once the kinetic factor has acted. By premise 2 it fixes the final potential, and the last half step is explicit. The same potential opens the next step, so each further step requires one new evaluation of $V$.

(b) Start from the result and apply (7) with $-\Delta t$. The first factor contains $V[n(t+\Delta t)]$ at time $t+\Delta t$ and restores $\varphi_j^{(2)}$. The kinetic factor restores $\varphi_j^{(1)}$. These orbitals have the density $n(t)$, so the last factor contains $V[n(t)]$ at time $t$ and restores $\varphi_j(t)$.

(c) Collect the real and imaginary parts of the orbitals and the time $t$ in one vector $y$. The Kohn–Sham equations become a smooth autonomous system, whose flow over a time $\Delta t$ we call $\Phi_{\Delta t}$. Call the map (7) $\Psi_{\Delta t}$. Part (b) states that $\Psi_{-\Delta t}\circ\Psi_{\Delta t}$ is the identity.

Expanding (7) to first order reproduces the Kohn–Sham equations. Thus, for some $q\ge1$,

$$\Psi_{\Delta t}(y)=\Phi_{\Delta t}(y)+\Delta t^{q+1}C(y)+O(\Delta t^{q+2}).\tag{9}$$

In a composition of a few such steps the leading errors add. The reason is that each step starts within $O(\Delta t)$ of $y$, and each later step carries an earlier error along with a Jacobian $1+O(\Delta t)$. For a step forward and a step back this gives

$$y=y+\big[\Delta t^{q+1}+(-\Delta t)^{q+1}\big]C(y)+O(\Delta t^{q+2}).$$

If $q$ is odd, $C$ must vanish. **A reversible step of odd order $q$ therefore has order $q+1$.** With $q=1$, the step (7) has order two.

## Problem 5. Order four from three steps

Apply three steps (7) of lengths $s\Delta t$, $(1-2s)\Delta t$ and $s\Delta t$. Find the real $s$ that makes the composition of order four.

**Solution.** The lengths sum to $\Delta t$, so the three flows combine to $\Phi_{\Delta t}$. Adding the leading errors from (9) with $q=2$ gives

$$\Psi_{s\Delta t}\circ\Psi_{(1-2s)\Delta t}\circ\Psi_{s\Delta t}(y)=\Phi_{\Delta t}(y)+\big[2s^3+(1-2s)^3\big]\Delta t^3C(y)+O(\Delta t^4).$$

The bracket vanishes when $1-2s=-2^{1/3}s$, that is, for

$$\boxed{s=\frac1{2-2^{1/3}}.}\tag{10}$$

The composition then has order three. Its sequence of lengths reads the same in both directions and each member is reversible, so the composition is reversible too. By Problem 4(c) it has order four.

Numerically, $s$ is 1.35121 and $1-2s$ is −1.70241, so the middle step runs backward. The potential is evaluated at the times $t$, $t+s\Delta t$, $t+(1-s)\Delta t$ and $t+\Delta t$. The second and third lie outside the interval from $t$ to $t+\Delta t$, and the external potential must be defined there. Each of the three steps takes its final density from (8).

## Problem 6. A check with a density-dependent potential

Take one normalised orbital in one dimension and the assumed model potential

$$V[n](x,t)=-x\,d^2e^{-t},\qquad d=\int x\,n\,dx .$$

Write $P=\langle\hat p\rangle$ and start from $d=P=1$ at $t=0$. Find the errors in $d$ and $P$ after one step (7). What changes if the last half step uses the initial density? Check the order of the triple step.

**Solution.** Ehrenfest's theorem gives $\dot d=P$ and $\dot P=d^2e^{-t}$, with the solution $d=P=e^t$. A potential factor of duration $\tau$ adds $\tau d^2e^{-t}$ to $P$ and leaves $d$ unchanged. A kinetic factor adds $\tau P$ to $d$ and leaves $P$ unchanged. One step therefore gives

$$d_1=1+\Delta t+\tfrac12\Delta t^2,\qquad P_1=1+\tfrac12\Delta t+\tfrac12\Delta t\,d_1^2\,e^{-\Delta t}.$$

Subtracting $e^{\Delta t}$ leaves the leading errors $-\Delta t^3/6$ in $d$ and $+\Delta t^3/12$ in $P$, as order two requires.

With the initial density in the last half step, $d_1^2$ is replaced by 1 in $P_1$. The leading error in $P$ becomes $-\Delta t^2$, and the order drops to one.

For the triple step, apply the same updates with the lengths of Problem 5 and measure the error as the Euclidean distance from $(e^{\Delta t},e^{\Delta t})$ in the $(d,P)$ plane. It is 7.58 × 10⁻¹⁰ for a step of 0.02 and 2.35 × 10⁻¹¹ for a step of 0.01. The ratio is 32.3, to be compared with the limit $2^5=32$ for order four.

## Problem 7. The soft-Coulomb hydrogen atom

The one-dimensional model atom has one electron in the potential

$$V(x)=-\frac1\rho,\qquad \rho=\sqrt{x^2+a^2},$$

with an assumed softening parameter $a^2$ of 2 bohr². All results below belong to this model. For one electron the interacting and Kohn–Sham systems coincide, so the Hartree and exchange-correlation potentials cancel and Problems 2 and 3 apply.

(a) Show that $\psi=(1+\rho)e^{-\rho}$ is the unnormalised ground state. (b) Find $H_{\rm eff}$ and $\kappa$. (c) At leading order, which step produces a ground-state phase error $\theta$ of 0.01 rad after a time $t_f$ of 1000 atomic units?

**Solution.** (a) Since $\rho'=x/\rho$, we have $\psi'=-xe^{-\rho}$. With $x^2=\rho^2-2$,

$$\psi''=\Big(\frac{x^2}{\rho}-1\Big)e^{-\rho}=\frac{(\rho-2)(\rho+1)}{\rho}\,e^{-\rho}=\Big(1-\frac2\rho\Big)\psi .$$

Hence $-\tfrac12\psi''-\psi/\rho=-\tfrac12\psi$. The function is normalisable and has no node, so it is the ground state, with $E_0=-\tfrac12$ hartree.

(b) For this softening the derivatives of the potential are

$$V'=\frac{x}{\rho^3},\qquad V''=\frac{2(1-x^2)}{\rho^5},\qquad V''''=-\frac{12\,(2x^4-12x^2+3)}{\rho^9}.$$

Inserting them in (5) gives

$$H_{\rm eff}=H+\Delta t^2\left[\hat p\,\frac{1-x^2}{6\rho^5}\,\hat p+\frac{2x^4-12x^2+3}{4\rho^9}-\frac{x^2}{24\rho^6}\right]+O(\Delta t^4).\tag{11}$$

Equation (6) becomes

$$\kappa=\frac1{24}\,\frac{\int_{-\infty}^{\infty}x^2\rho^{-6}\psi^2\,dx}{\int_{-\infty}^{\infty}\psi^2\,dx}.$$

Quadrature gives a mean square force of 0.02124 and a coefficient $\kappa$ of 8.848 × 10⁻⁴, both in atomic units.

You can check this by averaging the bracket in (11) term by term. The first two terms together give 0.001770, and the third gives −8.848 × 10⁻⁴. These are $2\kappa$ and $-\kappa$, as Problem 3 requires.

(c) The phase error is $\theta=\kappa\,\Delta t^2t_f$ at leading order, so $\Delta t=\sqrt{\theta/(\kappa t_f)}$. This is 0.106 atomic units of time.

## Problem 8. The atom on a grid

Compute the ground-state shift of the Strang step and of the triple step from their eigenvalues. Use the even functions that vanish at $x=\pm L$, represented on $N$ points of the positive half axis with spacing $\Delta x$ and $L=N\Delta x$. Take 20 points, a spacing of 0.6 bohr, and time steps of 0.2, 0.1 and 0.05. Compare the two schemes at an equal number of kinetic factors.

**Solution.** For $l,m=0,\dots,N-1$ define

$$x_l=\big(l+\tfrac12\big)\Delta x,\qquad k_m=\big(m+\tfrac12\big)\frac{\pi}{L},\qquad Q_{lm}=\sqrt{\frac2N}\,\cos(k_mx_l).$$

The cosine transform $Q$ is orthogonal. The potential is the diagonal matrix with entries $V(x_l)$, and

$$T=Q\,\mathrm{diag}\big(k_m^2/2\big)\,Q^{\mathsf T},\qquad e^{-iT\Delta t}=Q\,\mathrm{diag}\big(e^{-ik_m^2\Delta t/2}\big)\,Q^{\mathsf T}.$$

The lowest eigenvalue $E_g$ of the matrix $T+V$ is -0.4999995 hartree. We measure the shifts from $E_g$ to separate the time-step error from the grid error of the energy.

Let $M$ be either $U(\Delta t)$ or $U(s\Delta t)\,U((1-2s)\Delta t)\,U(s\Delta t)$. Its eigenvalues are $e^{-i\tilde E\Delta t}$, so the Hermitian matrix $(M^\dagger-M)/2i$ has the eigenvalues $\sin(\tilde E\Delta t)$. The lowest of these, $\lambda$, belongs to the lowest level if all phases $\tilde E\Delta t$ lie between $-\pi/2$ and $\pi$ and the lowest is negative.

Without $V$ the phases lie between 0 and $k_{N-1}^2\Delta t/2$. Switching on $V$ moves them by at most the sum of the norms of the potential exponents. Once adjacent potential factors are merged, the triple step has two of duration $s\Delta t/2$ and two of duration $(1-s)\Delta t/2$. Since $|V|\le1/a$ and $s>1$, the sum is then bounded by $(2s-1)\Delta t/a$ for both schemes. At the longest step they are thus confined between −0.241 and 2.85, inside the required range. The shift is then

$$\delta=\frac{\arcsin\lambda}{\Delta t}-E_g .$$

The results, in hartree, are:

| $\Delta t$ | Prediction $\kappa\Delta t^2$ | $\delta$, Strang step | $\delta$, triple step |
|---|---|---|---|
| 0.2 | 3.54 × 10⁻⁵ | 3.54 × 10⁻⁵ | −1.31 × 10⁻⁶ |
| 0.1 | 8.85 × 10⁻⁶ | 8.85 × 10⁻⁶ | −8.63 × 10⁻⁸ |
| 0.05 | 2.21 × 10⁻⁶ | 2.21 × 10⁻⁶ | −5.47 × 10⁻⁹ |

The Strang shifts are positive and agree with (6) to within one percent at all three steps. Between the last two rows the Strang shift falls by a factor of 4.00, against the limit $2^2=4$. The triple step equals $e^{-i\Delta tH}+O(\Delta t^5)$, so its effective Hamiltonian is $H+O(\Delta t^4)$. Its shift falls by a factor of 15.8, against the limit $2^4=16$.

One triple step contains three kinetic factors, as do three Strang steps of length $\Delta t/3$. For $\Delta t$ equal to 0.1, equation (6) gives those Strang steps a shift $\kappa\Delta t^2/9$ of 9.83 × 10⁻⁷ hartree. The shift of the triple step has the magnitude 8.63 × 10⁻⁸ hartree. At this step and an equal number of kinetic factors, the fourth-order composition reduces the time-step error of the ground-state energy on this grid by a factor of 11.